# Zeeman g Factors in Hund's Cases (a) and (b): a program that tests the result

```python
"""Zeeman g factors of a diatomic molecule, E = E0 + g * mu_B * field * M.

This linear law holds only if mu_B * field is small compared with the distance
to every level that the field mixes in. Here g is always the average within
one J. In the doublet-Pi model some levels of neighbouring J coincide at A = 0
and at A = 4B. Any field mixes them, and g is then not the slope of the energy.
Case (b) likewise needs the J levels of one N to be split by much more than
mu_B * field.

Results under test (Lam, Sig, Om = Lam + Sig: projections on the axis):
  case (a): g = (gL*Lam + gS*Sig)*Om / (J(J+1)),  Lam not zero
  case (b): g = gL*Lam^2/(N(N+1)) * [J(J+1)+N(N+1)-S(S+1)]/(2J(J+1))
              + gS*[J(J+1)+S(S+1)-N(N+1)]/(2J(J+1))
  and the doublet-Pi formula between these two limits.
Independent road: a shell L with spin S on a linear rotor R, in the uncoupled
basis |R M_R>|L m>|S m_S>, with H = B R^2 + A L.S + Delta * (axial energy).
The axis vector n is obtained by quadrature over spherical harmonics.
"""
from math import factorial, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.special import lpmv

G_L = 1.0
G_S = abs(physical_constants["electron g factor"][0])
MU_B_MHZ = physical_constants["Bohr magneton in Hz/T"][0] * 1e-6


def ladder(j):
    """J_z and J_plus for one angular momentum, m ascending."""
    m = np.arange(int(round(2 * j)) + 1) - j
    plus = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return np.diag(m), plus


def rotor(rmax):
    """Labels, axis vector (n_z, n_plus) and R_z, R_plus up to rmax."""
    x, w = np.polynomial.legendre.leggauss(rmax + 4)
    labels = [(r, m) for r in range(rmax + 1) for m in range(-r, r + 1)]
    rows = []
    for r, m in labels:
        k = abs(m)
        norm = sqrt((2 * r + 1) / 2 * factorial(r - k) / factorial(r + k))
        sign = (-1) ** k if m < 0 else 1
        rows.append(sign * norm * lpmv(k, r, x))
    t = np.array(rows)
    rr = np.array([r for r, m in labels])
    mm = np.array([m for r, m in labels])
    step = mm[:, None] - mm[None, :]
    nz = np.where(step == 0, (t * w * x) @ t.T, 0.0)
    nplus = np.where(step == 1, (t * w * np.sqrt(1 - x * x)) @ t.T, 0.0)
    rplus = np.zeros((len(rr), len(rr)))
    for r in range(rmax + 1):
        block = slice(r * r, (r + 1) ** 2)
        rplus[block, block] = ladder(r)[1]
    return rr, nz, nplus, np.diag(mm.astype(float)), rplus


def dot(az, ap, bz, bp):
    """Scalar product of vector operators acting on different factors."""
    return np.kron(az, bz) + (np.kron(ap, bp.T) + np.kron(ap.T, bp)) / 2


def build(L, S, jmax):
    """Operators of the rotor + shell + spin model, complete for J <= jmax."""
    rmax = int(round(jmax + L + S))
    rr, nz, nplus, rz, rp = rotor(rmax + 1)
    lz, lp = ladder(L)
    sz, sp = ladder(S)
    k = (rmax + 1) ** 2
    n_dot_l = dot(nz, nplus, lz, lp)
    cut = k * len(lz)
    lam2 = (n_dot_l @ n_dot_l)[:cut, :cut]
    one_r, one_l, one_s = np.eye(k), np.eye(len(lz)), np.eye(len(sz))

    def lift(a, b, c):
        return np.kron(np.kron(a, b), c)

    Lz, Sz = lift(one_r, lz, one_s), lift(one_r, one_l, sz)
    Jz = lift(rz[:k, :k], one_l, one_s) + Lz + Sz
    Jp = (lift(rp[:k, :k], one_l, one_s) + lift(one_r, lp, one_s)
          + lift(one_r, one_l, sp))
    rfull = np.repeat(rr[:k], len(lz) * len(sz))
    mol = dict(L=L, R=rfull, R2=np.diag(rfull * (rfull + 1.0)),
               LS=np.kron(one_r, dot(lz, lp, sz, sp)),
               lam2=np.kron(lam2, one_s), Lz=Lz, Sz=Sz,
               M=np.diag(Jz), J2=Jp.T @ Jp + Jz @ Jz + Jz)
    assert np.abs(mol["J2"] @ mol["lam2"] - mol["lam2"] @ mol["J2"]).max() < 1e-9
    return mol


def hamiltonian(mol, B, A, Delta, sigma_lowest=False):
    lam2 = mol["lam2"]
    axial = lam2 if sigma_lowest else mol["L"] ** 2 * np.eye(len(lam2)) - lam2
    return B * mol["R2"] + A * mol["LS"] + Delta * axial


def levels(mol, J, parity, B, A, Delta, gS=G_S, sigma_lowest=False):
    """g factors and <L.S> of all levels with given J and parity of R."""
    idx = np.where((np.abs(mol["M"] - J) < 1e-9) & (mol["R"] % 2 == parity))[0]
    sub = np.ix_(idx, idx)
    j2, vec = np.linalg.eigh(mol["J2"][sub])
    vec = vec[:, np.abs(j2 - J * (J + 1)) < 1e-6]
    h = hamiltonian(mol, B, A, Delta, sigma_lowest)[sub]
    states = vec @ np.linalg.eigh(vec.T @ h @ vec)[1]
    zeeman = (G_L * mol["Lz"] + gS * mol["Sz"])[sub]
    g = np.sum(states * (zeeman @ states), axis=0) / J
    ls = np.sum(states * (mol["LS"][sub] @ states), axis=0)
    return g, ls


def g_case_a(lam, sig, J, gS=G_S):
    return (G_L * lam + gS * sig) * (lam + sig) / (J * (J + 1))


def g_case_b(lam, S, N, J, gS=G_S):
    jj, nn, ss = J * (J + 1), N * (N + 1), S * (S + 1)
    orbital = G_L * lam ** 2 / nn * (jj + nn - ss) / (2 * jj) if lam else 0.0
    return orbital + gS * (jj + ss - nn) / (2 * jj)


def g_doublet_pi(J, Y, upper, gS=G_S):
    """Doublet Pi with Y = A/B; upper or lower of the two levels of this J."""
    s2 = (J - 0.5) * (J + 1.5)
    X = sqrt(4 * (J + 0.5) ** 2 + Y * (Y - 4))
    part = ((G_L + gS) * (Y - 2) / 2 - gS * s2) / X
    return (G_L + gS / 4 + (part if upper else -part)) / (J * (J + 1))


pi2 = build(1, 0.5, 3.5)
pi3 = build(1, 1.0, 2.0)
delta2 = build(2, 0.5, 2.5)
delta3 = build(2, 1.0, 3.0)

# Case (a): strong spin-orbit coupling; leftover terms are of order 1e-4.
for mol, lam, S, J in [(pi2, 1, 0.5, 0.5), (pi2, 1, 0.5, 2.5), (pi3, 1, 1, 2),
                       (delta2, 2, 0.5, 2.5), (delta3, 2, 1, 3)]:
    sigmas = [q - S for q in range(int(2 * S) + 1) if lam + q - S <= J]
    for parity in (0, 1):
        g = levels(mol, J, parity, 1.0, 1e5, 1e9)[0]
        for i, sig in enumerate(sigmas):
            assert abs(g[i] - g_case_a(lam, sig, J)) < 1e-3

# Case (b): no spin-orbit coupling; levels are ordered by N.
for mol, lam, S, J in [(pi2, 1, 0.5, 0.5), (pi2, 1, 0.5, 2.5), (pi3, 1, 1, 2),
                       (delta2, 2, 0.5, 2.5), (delta3, 2, 1, 3)]:
    n_low = max(lam, int(round(abs(J - S))))
    for parity in (0, 1):
        g = levels(mol, J, parity, 1.0, 0.0, 1e7)[0]
        for i, N in enumerate(range(n_low, int(round(J + S)) + 1)):
            assert abs(g[i] - g_case_b(lam, S, N, J)) < 1e-5

# Doublet Sigma: case (b) holds even with a large A, case (a) fails.
g_sigma = levels(pi2, 0.5, 1, 1.0, 60.0, 1e8, sigma_lowest=True)[0][0]
g_sigma_n1 = levels(pi2, 0.5, 0, 1.0, 60.0, 1e8, sigma_lowest=True)[0][0]
assert abs(g_sigma - g_case_b(0, 0.5, 0, 0.5)) < 1e-4
assert abs(g_sigma_n1 - g_case_b(0, 0.5, 1, 0.5)) < 1e-4
assert abs(g_sigma - g_case_a(0, 0.5, 0.5)) > 1.0

# Doublet Pi between the limits, regular and inverted, and the sum rule.
for Y in (60.0, 4.0, 1.0, -30.0):
    for J in (1.5, 2.5, 3.5):
        for parity in (0, 1):
            g, ls = levels(pi2, J, parity, 1.0, Y, 1e8)
            assert abs(g[0] - g_doublet_pi(J, Y, False)) < 1e-5
            assert abs(g[1] - g_doublet_pi(J, Y, True)) < 1e-5
            total = (g[0] + g[1]) * J * (J + 1)
            assert abs(total - (2 * G_L + G_S / 2)) < 1e-4
            X = sqrt(4 * (J + 0.5) ** 2 + Y * (Y - 4))
            assert abs(ls[0] + 0.5 - (1 - (Y - 2) / X) / 2) < 1e-5


def g_weak_uncoupling(J, Y, gS):
    s2 = (J - 0.5) * (J + 1.5)
    return g_case_a(1, -0.5, J, gS) + gS * s2 / ((Y - 2) * J * (J + 1))


# First-order estimate: its relative error must fall as A/B grows.
for Y, tol in ((60.0, 0.05), (600.0, 0.005)):
    g = levels(pi2, 1.5, 0, 1.0, Y, 1e9, gS=2.0)[0][0]
    assert abs(g_weak_uncoupling(1.5, Y, 2.0) / g - 1) < tol

# The g factor is the slope of the energy in a small finite field.
idx = np.where((np.abs(pi2["M"] - 1.5) < 1e-9) & (pi2["R"] % 2 == 0))[0]
sub = np.ix_(idx, idx)
h0 = hamiltonian(pi2, 1.0, 60.0, 1e6)[sub]
hz = (G_L * pi2["Lz"] + G_S * pi2["Sz"])[sub]
b = 1e-2
slope = (np.linalg.eigvalsh(h0 + b * hz)[0]
         - np.linalg.eigvalsh(h0 - b * hz)[0]) / (2 * b * 1.5)
assert abs(slope - levels(pi2, 1.5, 0, 1.0, 60.0, 1e6)[0][0]) < 1e-5

# Worked example: model parameters in cm^-1, field in tesla.
B, A, Delta, field = 2.0, 120.0, 40000.0, 0.1
Y = A / B
g_half_pure = g_case_a(1, -0.5, 0.5)
shift_odd = -4 * A / (3 * Delta)
shift_even = 4 * (A + 4 * B) / (3 * Delta)
g_odd = levels(pi2, 0.5, 1, B, A, Delta)[0][0]
g_even = levels(pi2, 0.5, 0, B, A, Delta)[0][0]
assert abs((g_odd - g_half_pure) / shift_odd - 1) < 0.02
assert abs((g_even - g_half_pure) / shift_even - 1) < 0.02

print(f"g_L = {G_L:.0f}, g_S = {G_S:.6f} (dimensionless)")
print(f"mu_B/h = {MU_B_MHZ:.2f} MHz/T")
print(f"B = {B:.1f} cm^-1, A = {A:.1f} cm^-1, A/B = {Y:.1f}")
print(f"Pi-Sigma gap Delta = {Delta:.0f} cm^-1, field = {field:.1f} T")
print("All g factors below are dimensionless.")
print("2Pi1/2: J, case (a), with uncoupling, full model even R, odd R")
for J in (0.5, 1.5, 2.5, 3.5):
    even = levels(pi2, J, 0, B, A, Delta)[0][0]
    odd = levels(pi2, J, 1, B, A, Delta)[0][0]
    print(f"  {J:.1f} {g_case_a(1, -0.5, J):9.5f} "
          f"{g_doublet_pi(J, Y, False):9.5f} {even:9.5f} {odd:9.5f}")
print("2Pi3/2: J, case (a), with uncoupling, full model even R, odd R")
for J in (1.5, 2.5, 3.5):
    even = levels(pi2, J, 0, B, A, Delta)[0][1]
    odd = levels(pi2, J, 1, B, A, Delta)[0][1]
    print(f"  {J:.1f} {g_case_a(1, 0.5, J):9.5f} "
          f"{g_doublet_pi(J, Y, True):9.5f} {even:9.5f} {odd:9.5f}")
print(f"J=1/2 Sigma-admixture shift of g, formula: even R {shift_even:.5f}, "
      f"odd R {shift_odd:.5f}")
print(f"J=1/2 same shift, full model: even R {g_even - g_half_pure:.5f}, "
      f"odd R {g_odd - g_half_pure:.5f}")
weight = levels(pi2, 1.5, 0, 1.0, Y, 1e8)[1][0] + 0.5
print(f"J=3/2 lower level: weight of Omega=3/2 = {100 * weight:.3f} percent")
print(f"J=3/2 lower level: first-order g = {g_weak_uncoupling(1.5, Y, G_S):.5f}")
print("J=3/2 scan: A/B, g lower, g upper, sum (Delta/B = 1e8, no J mixing by field)")
for ratio in (1000.0, 60.0, 10.0, 4.0, 0.0):
    g = levels(pi2, 1.5, 0, 1.0, ratio, 1e8)[0]
    print(f"  {ratio:6.0f} {g[0]:9.5f} {g[1]:9.5f} {g[0] + g[1]:9.5f}")
print(f"Case (b) 2Pi J=3/2: N=1 g = {g_case_b(1, 0.5, 1, 1.5):.5f}, "
      f"N=2 g = {g_case_b(1, 0.5, 2, 1.5):.5f}")
print(f"Case (b) 2Pi J=1/2, N=1: g = {g_case_b(1, 0.5, 1, 0.5):.5f}")
print(f"2Sigma J=1/2, N=0: model g = {g_sigma:.5f}, "
      f"case (a) formula (wrong here) = {g_case_a(0, 0.5, 0.5):.5f}")
print("Linear Zeeman spacing of adjacent M levels, g*mu_B*field/h, without Sigma admixture:")
for name, g in (("2Pi1/2 J=1/2", g_half_pure),
                ("2Pi1/2 J=3/2", g_doublet_pi(1.5, Y, False)),
                ("2Pi3/2 J=3/2", g_doublet_pi(1.5, Y, True))):
    print(f"  {name}: {g * MU_B_MHZ * field:.2f} MHz")
print(f"2Pi1/2 J=1/2 spacing, full model: even R "
      f"{g_even * MU_B_MHZ * field:.2f} MHz, "
      f"odd R {g_odd * MU_B_MHZ * field:.2f} MHz")
print("PASS")
```

It prints:

```
g_L = 1, g_S = 2.002319 (dimensionless)
mu_B/h = 13996.24 MHz/T
B = 2.0 cm^-1, A = 120.0 cm^-1, A/B = 60.0
Pi-Sigma gap Delta = 40000 cm^-1, field = 0.1 T
All g factors below are dimensionless.
2Pi1/2: J, case (a), with uncoupling, full model even R, odd R
  0.5  -0.00077  -0.00077   0.00348  -0.00476
  1.5  -0.00015   0.02813   0.02642   0.02968
  2.5  -0.00007   0.03216   0.03308   0.03103
  3.5  -0.00004   0.03339   0.03254   0.03402
2Pi3/2: J, case (a), with uncoupling, full model even R, odd R
  1.5   0.80046   0.77218   0.77242   0.77246
  2.5   0.34306   0.31083   0.31116   0.31109
  3.5   0.19059   0.15716   0.15742   0.15751
J=1/2 Sigma-admixture shift of g, formula: even R 0.00427, odd R -0.00400
J=1/2 same shift, full model: even R 0.00426, odd R -0.00398
J=3/2 lower level: weight of Omega=3/2 = 0.089 percent
J=3/2 lower level: first-order g = 0.02746
J=3/2 scan: A/B, g lower, g upper, sum (Delta/B = 1e8, no J mixing by field)
    1000   0.00145   0.79886   0.80030
      60   0.02813   0.77218   0.80031
      10   0.21655   0.58376   0.80031
       4   0.60046   0.19985   0.80031
       0   1.00077  -0.20046   0.80031
Case (b) 2Pi J=3/2: N=1 g = 1.00077, N=2 g = -0.20046
Case (b) 2Pi J=1/2, N=1: g = -0.00077
2Sigma J=1/2, N=0: model g = 2.00232, case (a) formula (wrong here) = 0.66744
Linear Zeeman spacing of adjacent M levels, g*mu_B*field/h, without Sigma admixture:
  2Pi1/2 J=1/2: -1.08 MHz
  2Pi1/2 J=3/2: 39.37 MHz
  2Pi3/2 J=3/2: 1080.77 MHz
2Pi1/2 J=1/2 spacing, full model: even R 4.88 MHz, odd R -6.66 MHz
PASS
```
